# Two-site cells and the kinetics of B2 order

**Lecturer:** Take a model wiring film made of an equiatomic alloy AB. B2 order means that A prefers one of two interpenetrating simple cubic sublattices, α, and B prefers the other, β. The smallest unit is a cell with one α site and one β site, holding one A and one B. It has two states: $s=+1$ for A on α, $s=-1$ for A on β. Swapping the atoms flips $s$ and conserves composition. The order parameter $\eta$ is the mean of $s$ over all cells.

**Student:** A two-state cell has no transition temperature.

**Lecturer:** So let infinitely many cells interact. At a rate $\nu$, each cell draws three others at random and forms $h=s_1+s_2+s_3$. State $s$ then has energy $-Jsh$, with $J>0$, and the cell takes state $s$ with probability proportional to $e^{\kappa sh}$, where $\kappa=J/(k_BT)$. Its mean new value is $\tanh(\kappa h)$. Partners are drawn afresh each time and are independent, so

$$\frac{d\eta}{dt}=\nu\left[\langle\tanh(\kappa h)\rangle-\eta\right].$$

**Student:** Why three partners? Two would be smaller.

**Lecturer:** Try two. Each partner is $\pm1$ with probability $(1\pm\eta)/2$, and the average is $\eta\tanh(2\kappa)$. That is linear in $\eta$ and smaller in size than $\eta$, so order decays at every positive temperature. One partner gives $\eta\tanh\kappa$, with the same outcome. With three, $h$ is $\pm3$ or $\pm1$, and summing over the eight configurations gives

$$\langle\tanh(\kappa h)\rangle=\tfrac34\left[\tanh\kappa+\tanh(3\kappa)\right]\eta-\tfrac14\left[3\tanh\kappa-\tanh(3\kappa)\right]\eta^3 .$$

**Student:** You truncated a series there.

**Lecturer:** No term was dropped: three partners give a polynomial of degree three. Compare the general law for a homogeneous order parameter, one with the same value throughout the film:

$$\frac{d\eta}{dt}=L(r\eta-b\eta^3),$$

with $r=a(T_c-T)$ to first order about a transition temperature $T_c$, and with $L$, $a$ and $b$ positive there. Our rate equation has this form in $\eta$. I choose $L=\nu$, which makes $r$ and $b$ pure numbers. With $x=e^{2\kappa}-1$ and $D(x)=(x+2)(x^2+x+1)$, the hyperbolic tangents become fractions and

$$r=\frac{x^3-4}{2D(x)},\qquad b=\frac{x^3}{2D(x)},\qquad \eta_e^2=\frac rb=1-\frac{4}{x^3}.$$

The sign of $r$ changes at $x=c$, with $c=4^{1/3}$. Hence

$$k_BT_c=\frac{2J}{\ln(1+c)} .$$

For an assumed $J$ of 40 meV, $T_c$ is 976.6 K. Since $x$ falls as $T$ rises, $r$ is positive below $T_c$ and negative above.

## Solving it

**Student:** A cubic rate equation still has to be integrated.

**Lecturer:** Use $y=1/\eta^2$, for a starting order $\eta_0\neq0$. Then $dy/dt=-2Lry+2Lb$, which is linear. For $r\neq0$, solving for $y$ and inverting gives

$$\eta^2(t)=\frac{\eta_e^2}{1+\left(\eta_e^2/\eta_0^2-1\right)e^{-2Lrt}},\qquad \eta_e^2=\frac rb,$$

and $\eta$ keeps the sign of $\eta_0$.

**Student:** Above $T_c$ your $\eta_e^2$ is negative. The formula must fail.

**Lecturer:** There $\eta_e^2$ is just the ratio $r/b$, not the square of a real order parameter. Write $r=-|r|$ and $\eta_e^2=-q$, with $q>0$:

$$\eta^2(t)=\frac{q}{\left(1+q/\eta_0^2\right)e^{2L|r|t}-1}.$$

This is positive and equals $\eta_0^2$ at $t=0$. At late times $\eta\propto e^{-L|r|t}$, so the relaxation time is $1/(L|r|)$.

**Student:** Then below $T_c$ it is $1/(Lr)$, by symmetry.

**Lecturer:** Below $T_c$ the order relaxes towards $\eta_e$, not zero. Put $\eta=\eta_e+\delta$ and keep the first order in $\delta$:

$$\frac{d\delta}{dt}=L(r-3b\eta_e^2)\,\delta=-2Lr\,\delta .$$

The relaxation time is $1/(2Lr)$.

## A quench in numbers

**Student:** Give me an actual quench.

**Lecturer:** Assume $\nu$ is 10 per second at every temperature, and assume that the quench leaves a uniform seed $\eta_0$ of 0.05. Hold the film at 850 K. The model gives $r$ = 0.0686, $b$ = 0.141 and $\eta_e$ = 0.697. The relaxation time is 0.729 s.

**Student:** So the film is nearly ordered after one relaxation time?

**Lecturer:** No, the seed must grow first. Setting $\eta=f\eta_e$ in the solution, with $\eta_0<f\eta_e$ and $f<1$, gives

$$t_f=\frac1{2Lr}\ln\frac{\eta_e^2/\eta_0^2-1}{1/f^2-1}.$$

For $f$ = 0.9 this is 4.89 s, more than five relaxation times. Halving the seed raises it to 5.91 s. With $\eta_0=0$ the rate equation keeps $\eta$ at zero.

## Where the linear law enters

**Student:** The general law has $r=a(T_c-T)$. Your $r$ is a fraction in exponentials.

**Lecturer:** The time solution holds at each fixed temperature with the full $r$. The linear law is its first-order expansion about $T_c$. At $x=c$ the numerator of $r$ vanishes, so $dr/dx=3c^2/(2D(c))$. Also $dx/dT=-2(1+c)\kappa_c/T_c$, with $\kappa_c=\tfrac12\ln(1+c)$. Therefore

$$a=-\left.\frac{dr}{dT}\right|_{T_c}=\frac{3c^2(1+c)\kappa_c}{D(c)\,T_c}.$$

In this model $a$ is 5.20 × 10⁻⁴ per kelvin. The general relaxation times become $1/[La(T-T_c)]$ above $T_c$ and $1/[2La(T_c-T)]$ below. Compare them with those from the full $r$:

| $T$ (K) | full $r$: time (s) | linear $r$: time (s) |
|---|---|---|
| 850 | 0.729 | 0.760 |
| 970 | 14.7 | 14.7 |
| 985 | 22.8 | 22.8 |
| 1100 | 1.63 | 1.56 |

**Student:** The outer rows disagree.

**Lecturer:** By more than 1 percent, while the two inner rows agree within 1 percent. The factor of two between the sides, at equal distance from $T_c$, belongs to the linear law.

## At the transition itself

**Student:** At $T_c$ both times diverge. Does the order stay put?

**Lecturer:** The linear term vanishes, but the cubic one remains. Now $dy/dt=2Lb$, so

$$\eta(t)=\frac{\eta_0}{\sqrt{1+2Lb\,\eta_0^2t}} .$$

For $2Lb\eta_0^2t\gg1$ this tends to $(2Lbt)^{-1/2}$ in magnitude, whatever the nonzero starting order. At $T_c$, $b=2/D(c)$, which is 0.109. Starting from an assumed order of 0.8, the model has $\eta$ = 0.0674 after 100 s and 0.0338 after 400 s. The ratio is 0.501, close to the one half that $t^{-1/2}$ requires.

**Student:** And domains? Neighbouring regions could choose opposite signs.

**Lecturer:** Partners are drawn from all cells, so this model has no positions and no domain walls. That is the homogeneous premise of the general law. Under it, the two-site cell with three partners obeys the closed solution at every temperature, and the linear law for $r$ follows to first order in $T_c-T$.